# Galvanic decay length beneath a thin electrolyte film, derived two ways, part 2

An electrolyte film of conductivity $\kappa$ and thickness $d$ lies between metal at $z=0$ and air at $z=d$; $x$ runs along it. How far does a galvanic disturbance spread? Units are SI, and currents along the film are per unit length of junction.

The solution potential is $\phi$, with thickness mean $\bar\phi$ and value $\Phi$ above undisturbed metal. The rest potential is $E$, the overpotential $\eta=\Phi-\phi(x,0)$, and $i$ the current density from metal to solution. Near rest $i=\eta/R$, where $R$ is the polarisation resistance. For Tafel kinetics, with $\beta_a,\beta_c$ the voltages per factor $e$,

$$i(\eta)=i_{\rm corr}\left(e^{\eta/\beta_a}-e^{-\eta/\beta_c}\right),\tag{3}$$

and $1/R=i_{\rm corr}(1/\beta_a+1/\beta_c)$.

Averaging over the thickness, with $I$ the current along the film, gave

$$\frac{dI}{dx}=i,\qquad\text{hence}\qquad -\kappa d\,\frac{d^2\bar\phi}{dx^2}=i .\tag{6}$$

For thin films the decay length is $L=\sqrt{\kappa dR}$, with first correction factor $1+\varepsilon/6$. The drop across the film relative to $\eta$ is

$$\frac{id/(2\kappa)}{iR}=\frac{\varepsilon}{2},\qquad \varepsilon=\frac{d}{\kappa R}=\frac{d^2}{L^2}.\tag{8}$$

For a long anode ($a$, $x<0$) and cathode ($c$, $x>0$), with $\Delta E=E_c-E_a$, the galvanic current $I_g$ and junction overpotentials are

$$I_g=\frac{\kappa d\,\Delta E}{L_a+L_c},\qquad \eta_a=\frac{L_a\Delta E}{L_a+L_c},\qquad \eta_c=-\frac{L_c\Delta E}{L_a+L_c}.\tag{13}$$

For strips of widths $W_a,W_c$ with insulating ends,

$$I_g=\frac{\kappa d\,\Delta E}{L_a\coth(W_a/L_a)+L_c\coth(W_c/L_c)}.\tag{14}$$

The second derivation solves, for $u=\phi-\Phi$,

$$\frac{\partial^2u}{\partial x^2}+\frac{\partial^2u}{\partial z^2}=0.\tag{15}$$

Its modes are $e^{-q_nx}Z_n(z)$, $Z_n=\cos[q_n(d-z)]$, with $Z_n'=0$ at the top and $Z_n'/Z_n=1/(\kappa R)$ at the wall. With $y=qd$,

$$y\tan y=\frac{d}{\kappa R}=\varepsilon.\tag{17}$$

Root $y_n$ lies between $n\pi$ and $n\pi+\pi/2$, $n=0,1,2,\dots$; $y_0$ gives the slowest decay.

The example joint has $\kappa=5$ S/m, $d=100$ µm, $R_a=0.05$ Ω m², $R_c=0.20$ Ω m² and $\Delta E=20$ mV. Hence $L_a=5.0$ mm, $L_c=10.0$ mm, $I_g=0.667$ mA/m, $\eta_a=6.67$ mV, $\eta_c=-13.33$ mV, and peak net current densities are $13.3$ and $-6.7$ µA/cm².

### Why one mode is enough

The other roots describe potentials that vary across the film. For small $\varepsilon$ put $y_n=n\pi+\delta$. Then $\tan y_n\simeq\delta$ and (17) gives $\delta\simeq\varepsilon/(n\pi)$. Their decay lengths are close to $d/(n\pi)$, far shorter than $L$.

Their amplitudes are small as well. Two different modes satisfy

$$(q_m^2-q_n^2)\int_0^dZ_mZ_n\,dz=\Big[Z_mZ_n'-Z_nZ_m'\Big]_0^d=0 .$$

The bracket vanishes at the top because both slopes are zero, and at the wall because both modes have the same ratio $Z'/Z$. The modes are therefore orthogonal. They also form a complete set, a standard property of a regular Sturm–Liouville problem, so any potential profile imposed at $x=0$ can be expanded in them. For a profile of constant value $U$ the coefficient of mode $n$ is

$$c_n=U\,\frac{\int_0^dZ_n\,dz}{\int_0^dZ_n^2\,dz}=U\,\frac{\sin y_n/y_n}{\tfrac12+\sin(2y_n)/(4y_n)} .$$

For $n\ge1$, $\sin y_n\simeq(-1)^n\varepsilon/(n\pi)$, while the denominator is close to $\tfrac12$. Hence $c_n\simeq2(-1)^nU\varepsilon/(n\pi)^2$. A profile that departs from a constant by a relative amount of order $\varepsilon$, as the drop (8) suggests for a thin film at a junction, adds coefficients of that same order. The higher modes thus carry a fraction of order $\varepsilon$ of the potential and decay over lengths of about $d/\pi$ or less.

For the joint considered above, $\varepsilon$ is $4\times10^{-4}$ on the anode and $1\times10^{-4}$ on the cathode. The finite thickness lengthens the anode decay by 0.007%. The near field of the junction dies away over 32 µm, against decay lengths of 5 and 10 mm.

A numerical solution of (15) for the complete joint, each metal being ten decay lengths long, gave decay lengths of 5.00 and 10.00 mm and a galvanic current of 0.667 mA/m. Of the cathode current, 63.2% entered within one decay length. When $\kappa$, $d$ and $R_c$ were quadrupled one at a time, the others being held fixed, the cathode length doubled each time to within 0.05%.

### What each derivation assumes

Both derivations assume a steady state, a solution of uniform composition, an insulating upper surface and a metal at one potential. They differ in the rest.

The averaged balance needs the potential to vary slowly along the film compared with its thickness. In return, its equation (6) holds for any interface kinetics, and linearity enters only when $i$ is replaced by $\eta/R$. As written, (6) also takes $\kappa d$ to be uniform. Where the thickness varies slowly, $\kappa d$ must stay inside the derivative, $-(\kappa d\,\bar\phi')'=i$. The mode calculation makes no demand on thickness and shows where the thin-film formula stops working. It needs linear kinetics from the start, and uniform $d$ and $R$ on each metal, since otherwise the product solutions do not satisfy the boundary conditions.

The averaged balance can therefore be carried into the nonlinear range. For a thin film it reads $\kappa d\,\eta''=i(\eta)$. Multiply by $\eta'$ and integrate from far away, where $\eta$ and $\eta'$ vanish:

$$\frac{\kappa d}{2}\eta'^2=\int_0^\eta i(s)\,ds,\qquad I^2=(\kappa d\,\eta')^2=2\kappa d\int_0^\eta i(s)\,ds.\tag{20}$$

With $i=s/R$ the integral is $\eta^2/(2R)$, and $|I|=\kappa d|\eta|/L$ as before. For the Tafel law (3),

$$\int_0^\eta i\,ds=i_{\rm corr}\left[\beta_a\left(e^{\eta/\beta_a}-1\right)+\beta_c\left(e^{-\eta/\beta_c}-1\right)\right].$$

The galvanic current follows by requiring equal $|I|$ on the two sides together with $\eta_a-\eta_c=\Delta E$.

Take rough Tafel slopes of 60 and 120 mV per decade, with $R_a$ and $R_c$ unchanged. The joint then carries 0.655 mA/m, which is 1.8% less than the linear value. The sign can be traced. Let $b=1/\beta_a-1/\beta_c=19.2$ V⁻¹. To second order $i=(\eta+b\eta^2/2)/R$, so the integral is $(\eta^2/2R)(1+b\eta/3)$, and $|I|$ is multiplied by $1+b\eta/6$. This is equivalent to multiplying each $L$ in $I_g$ by $1-b\eta/6$. The relative change of current is then

$$\frac{b(\eta_aL_a+\eta_cL_c)}{6(L_a+L_c)}=\frac{b\,\Delta E}{6}\,\frac{L_a-L_c}{L_a+L_c}=-2.1\%.$$

The cathode, which has the larger overpotential, conducts less readily than the linear law says, and this outweighs the gain on the anode. Higher terms account for the difference between $-2.1\%$ and $-1.8\%$. The cathode peak shifts much more than the total current. The local current density carries the factor $1+b\eta/2$ rather than $1+b\eta/6$, and in the total the two sides partly cancel. To first order $I_g$ changes by the relative amount $-b\,\Delta E/18$. Since $|\eta_c|=I_gL_c(1-b\eta_c/6)/(\kappa d)$ with $\eta_c=-2\Delta E/3$, the cathode overpotential grows by $-b\,\Delta E/18+2b\,\Delta E/18=+b\,\Delta E/18$. Adding $b\eta_c/2=-6b\,\Delta E/18$ gives $-5b\,\Delta E/18$ for the cathode peak. This is five times the change of $I_g$ as $\Delta E\to0$, and the ratio is 4.7 at 20 mV. The same steps give $+b\,\Delta E/18$ for the anode peak, no larger in size than the change of $I_g$ at this order. The value $|\eta_c|/\beta_a\approx0.5$ at the junction sets only the overall size of the shifts. The peak net current densities become $13.7$ µA/cm² on the anode and $-6.1$ µA/cm² on the cathode, the latter 8% smaller in size than the linear value, and 61.5% of the cathode current enters within one decay length.

For kinetics such as (3), whose current has the sign of $\eta$, vanishes only at $\eta=0$ and has a positive slope there, the overpotential becomes small far from the junction whatever its initial value, so the linear law and the length $L$ return. An active–passive metal whose current curve has several zeros can instead settle at a different rest potential, with a different $R$. The nonlinear solution had a decay length of 10.0 mm between four and six cathode lengths from the junction. For a couple whose rest potentials differ by several hundred millivolts, $L$ describes this far tail, but (13) should not be used for the current.

### The model beside a real joint

The parameters are round values in the regime of coastal atmospheric corrosion at a welded joint whose two sides differ slightly in rest potential. A conductivity of 5 S/m is roughly that of seawater, and 100 µm represents a visibly wet surface. A salt film of this strength is in equilibrium with air only at about 98% relative humidity, so it stands for a surface freshly wetted by spray. At 80 to 90% humidity, with rough vapour transfer coefficients of 2 to 10 mm/s, it loses half its thickness in about 20 minutes to 4 hours, which is comparable with or shorter than the times of hours quoted below. The resistances correspond, with the slopes above, to corrosion currents of 35 and 9 µA/cm², which describe actively corroding metal. These values are linked to $\Delta E$. If both sides reduced oxygen with the same kinetics, a fourfold ratio of corrosion currents would require $\Delta E=\beta_c\ln4=72$ mV. The chosen 20 mV implies that oxygen reduction at a given potential is about 2.7 times slower on the cathode. With equal oxygen kinetics and 20 mV, $R_c/R_a$ would be 1.47 and $L_c$ would be 6.1 mm. A passive surface can have a much larger $R$; a hundredfold increase at fixed $\kappa$ and $d$ would lengthen $L$ tenfold. Outdoors the film may be neither uniform nor continuous. Halving $d$ at fixed $\kappa$ and $R$ shortens the cathode length by 29%, to 7.1 mm. If the film breaks into patches that extend one decay length on each side of the junction, (14) lowers the current by 24% relative to long metals; the peak current densities are unchanged, because both lengths carry the same factor. A weld bead is often not long compared with $L_a$. For an anodic bead 6 mm wide between long plates, symmetry gives $W_a=3$ mm in (14). The current falls to 0.518 mA/m per edge, but the anode takes 9.6 mV of the 20 mV and its peak net current rises from 13.3 to 19.3 µA/cm².

Thinning by evaporation is a different comparison. If the amount of salt per unit area is fixed and $\kappa$ is proportional to concentration, $\kappa d$ does not change, and neither does $L$ at fixed $R$. At seawater strength and above, $\kappa$ rises more slowly than the concentration. For a sodium chloride film starting at 5 S/m and at fixed $R$, $L$ shortens by roughly 5% when $d$ is halved and by roughly a quarter when $d$ falls to one eighth. $R$ need not stay fixed, because the solubility of oxygen falls to about 0.85 and about 0.3 of its starting value. If oxygen reduction is first order in oxygen and the anodic kinetics are unchanged, the cathode length stays within about 1% at half thickness and grows by roughly 7 to 15% at one eighth.

Oxygen must diffuse through the film to reach the metal. For rough values of diffusivity, $D=2\times10^{-9}$ m²/s, and concentration, $c=0.25$ mol/m³, the four-electron limiting current is $i_{\rm lim}=4FDc/d\simeq190$ µA/cm², where $F$ is the Faraday constant. The anode metal at rest uses 18% of it. Let the cathodic current $i_c$ combine a kinetic current $i_k\propto e^{-\eta/\beta_c}$ with this limit through $1/i_c=1/i_k+1/i_{\rm lim}$. Differentiating,

$$\frac{di_c}{d\eta}=\frac{i_c^2}{i_k^2}\frac{di_k}{d\eta}=-\frac{i_c^2}{i_k\beta_c}=-\frac{i_c}{\beta_c}\left(1-\frac{i_c}{i_{\rm lim}}\right),$$

because $i_c/i_k=1-i_c/i_{\rm lim}$. The cathodic branch is less steep, so at fixed $i_{\rm corr}$ the anode resistance rises by 6% and its decay length by 3%. The value of $c$ used is close to that of air-saturated fresh water at 298 K. Seawater holds about 0.21 mol/m³, which gives about 160 µA/cm², 21%, 8% and 4% in place of these figures. All of them count only the oxygen reduced at the metal. On steel, oxidation of the ferrous ions within the film consumes up to half as much oxygen again, which raises the depletion at the wall from 18% to between about 22 and 27%. Anodic polarisation then also removes oxygen, and the steady rise of $R$ is smaller than 6%. If $R$ is measured beneath the film itself, and slowly compared with $d^2/D$, this effect is already contained in it; at 0.3 Hz less than a third of the 6% remains. Such a measurement also needs an electrode narrow beside $L$. By the argument leading to (14), a strip of width $W$ fed from one edge gives an apparent value $R\,(W/L)\coth(W/L)$, which is 31% too high at $W=L$.

The effect of temperature depends on what controls the corrosion rate. Suppose that $\kappa$ rises by 2% per kelvin and that $R$ falls with an activation energy of 40 kJ/mol, both rough values. Warming by 10 K from 298 K, at fixed $d$, multiplies $\kappa$ by 1.20 and $R$ by 0.59. The cathode length changes by the factor $\sqrt{1.20\times0.592}=0.84$, to 8.4 mm. The result rests on the assumed activation energy: below about 14 kJ/mol warming lengthens $L$. If oxygen diffusion controlled the corrosion, the limiting current would rise by only about 6 to 9%, depending on the diffusivity and solubility data used, and $L$ would grow by about 5 to 8%, the larger values arising when $\beta_a$ is taken proportional to temperature.

The steady state also has conditions. A rough interface capacitance $C=20$ µF/cm² adds $C\,\partial\eta/\partial t$ to the interface current, and a uniform overpotential then relaxes in the time $R_cC=40$ ms. Diffusion across the film takes about $d^2/D=5$ s. Diffusion along it over one cathode length takes about $L_c^2/D=5\times10^4$ s, or 14 hours, with the oxygen value of $D$ (about 5 hours for hydroxide and longer for ferrous ions), so differences in composition produced by the reactions are not quickly evened out. They also arise quickly. If the net cathodic current near the junction reduces oxygen, it adds hydroxide at the rate $|i|/(Fd)\simeq7\times10^{-3}$ mol m⁻³ s⁻¹. Without uptake of carbon dioxide, this would bring an unbuffered film to pH 10 in roughly 15 to 35 s, depending on salt content and pH scale, and would match the roughly 2 mol/m³ of buffer in seawater in about 5 minutes. At about the same time, near pH 9.4, such a closed seawater film becomes saturated with magnesium hydroxide, and its magnesium could take up hydroxide at this rate for about 4 hours. A film open to air absorbs carbon dioxide at a comparable rate once it is alkaline. With rough constants and no precipitation, an unbuffered one reaches about pH 9.9 within a minute if dilute and about 9.6 at seawater salt strength, and then rises only by a few tenths over hours; seawater needs about 15 minutes to reach pH 9.4 and then stays near 9.5. Uniform composition is therefore a short-time idealisation for a stagnant film. The early change is one of pH: 2 mol/m³ of hydroxide in place of chloride alters $\kappa$ by only about 0.5%. Where the differences become large, $\kappa$, $E$ and $R$ vary along the surface and a single decay length no longer describes the joint. The numerical output below lists most of the values used here.

## Numbers as computed

```
Conductivity: 5.0 S/m
Film thickness: 100 um
Anode polarisation resistance: 500 ohm cm2
Cathode polarisation resistance: 2000 ohm cm2
Rest-potential difference: 20.0 mV
Sheet conductance kappa*d: 0.500 mS
Anode decay length, formula: 5.000 mm
Anode decay length, 2D solution: 5.000 mm
Cathode decay length, formula: 10.000 mm
Cathode decay length, 2D solution: 10.000 mm
Cathode decay length, formula: 1.000 cm
Galvanic current, formula: 0.6667 mA/m
Galvanic current, 2D solution: 0.6666 mA/m
Anode overpotential at junction: 6.667 mV
Cathode overpotential at junction: -13.333 mV
Peak anode net current: 13.33 uA/cm2
Peak cathode net current: -6.67 uA/cm2
Cathode current within one length, 2D: 63.21 %
Short-strip widths, anode and cathode: 5.0, 10.0 mm
Short-strip current, formula: 0.5077 mA/m
Short-strip current, 2D solution: 0.5077 mA/m
Anode thickness parameter (d/L)^2: 4.00e-04 (no unit)
Cathode thickness parameter (d/L)^2: 1.00e-04 (no unit)
Finite-thickness change of anode length: 0.0067 %
Near-field decay length: 31.8 um
Largest sheet-model transverse drop: 1.33 uV
Rough anodic Tafel slope: 60 mV/decade
Rough cathodic Tafel slope: 120 mV/decade
Anode-side corrosion current: 34.74 uA/cm2
Cathode-side corrosion current: 8.69 uA/cm2
Nonlinear current, first integral: 0.6550 mA/m
Nonlinear current, Newton: 0.6549 mA/m
Nonlinear change of current: -1.76 %
Nonlinear far-tail length: 10.005 mm
Rough oxygen diffusivity: 2.0e-09 m2/s
Rough oxygen concentration: 0.25 mol/m3
Oxygen limiting current: 193.0 uA/cm2
Largest rest oxygen demand/limit: 18.0 %
Oxygen change of anode R: 6.38 %
Oxygen change of anode length: 3.14 %
Reference temperature: 298.15 K
Temperature rise: 10.0 K
Rough activation energy: 40 kJ/mol
Rough conductivity coefficient: 2.0 %/K
Warm/cold conductivity ratio: 1.200 (no unit)
Warm/cold resistance ratio: 0.592 (no unit)
Warm cathode decay length: 8.431 mm
Warming change of cathode length: -15.7 %
Half-thickness length, same kappa: 7.071 mm
Half-thickness change: -29.3 %
Rough interface capacitance: 20 uF/cm2
Cathode charging time R*C: 40.0 ms
Film diffusion time d^2/D: 5.0 s
```
